# Powder resonance spectra of an axial g tensor by orientation quadrature: a numerical check

```python
"""Powder magnetic resonance of spin 1/2 with an axial g tensor, field swept.

Result under test: for random axes, u = cos(theta) uniform on [0, 1], the
density of resonance fields is
  p(B) = Bpar Bperp^2 / (B^2 sqrt(|Bperp^2-B^2| |Bperp^2-Bpar^2|)),
singular at Bperp. Orientation sums must converge to it, and Gaussian-broadened
midpoint sums (standard deviation sigma) must converge fastest at the singular
edge.
Bpar, Bperp: resonance fields along and across the axis. Fields are in mT.
c: edge curvature, |B - Bperp| = c u^2 for small u.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

MU_B = const.physical_constants["Bohr magneton"][0]
FREQUENCY = 9.5e9
FIELD_G1 = const.h * FREQUENCY / MU_B * 1e3   # resonance field for g = 1, mT
G_PAR, G_PERP = 2.0015, 2.0085
WIDTH_0, G_SPREAD = 0.08, 0.0007


def g_value(u, gp=G_PAR, gt=G_PERP):
    return np.sqrt(gt**2 + (gp**2 - gt**2) * u**2)


def intensity(g, gp=G_PAR, gt=G_PERP):
    return gt / g * (1 + gp**2 / g**2) / (1 + gp**2 / gt**2)


def gauss(x, sigma):
    return np.exp(-0.5 * (x / sigma)**2) / (sigma * np.sqrt(2 * np.pi))


def integrate_density(kernel, low, high, bpar, bperp):
    """Integral of kernel(B) p(B); the edge singularity is a quad weight."""
    def smooth(b):
        root = np.sqrt((b + bperp) * abs(bperp**2 - bpar**2))
        return kernel(b) * bpar * bperp**2 / (b**2 * root)
    opts = dict(epsabs=1e-10, epsrel=1e-9, limit=200)
    if low == bperp:
        return quad(smooth, low, high, weight="alg", wvar=(-0.5, 0), **opts)[0]
    if high == bperp:
        return quad(smooth, low, high, weight="alg", wvar=(0, -0.5), **opts)[0]
    return quad(lambda b: smooth(b) / np.sqrt(abs(b - bperp)),
                low, high, **opts)[0]


# --- spin-matrix check of resonance field and intensity ---
SPIN = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def diagonalized(gp, gt, theta):
    tensor = np.diag([gt, gt, gp])
    along = np.array([np.sin(theta), 0, np.cos(theta)])
    across = np.array([np.cos(theta), 0, -np.sin(theta)])
    ham = np.einsum("i,ijk->jk", tensor @ along, SPIN)

    def gap(b):
        return np.diff(np.linalg.eigvalsh(b * ham))[0]
    b_res = brentq(lambda b: gap(b) - FIELD_G1, 50, 1000, xtol=1e-11)
    vec = np.linalg.eigh(b_res * ham)[1]
    strength = 0
    for chi in np.arange(4) * np.pi / 4:
        drive = np.cos(chi) * across + np.sin(chi) * np.array([0, 1, 0])
        op = np.einsum("i,ijk->jk", tensor @ drive, SPIN)
        strength += abs(vec[:, 0].conj() @ op @ vec[:, 1])**2 / 4
    return b_res, strength, (gap(b_res + 1) - gap(b_res - 1)) / 2


for gp, gt in [(2.0, 2.6), (2.6, 2.0)]:
    _, s_ref, slope_ref = diagonalized(gp, gt, np.pi / 2)
    for theta in (0.0, 0.4, 0.9, 1.3):
        b_res, s, slope = diagonalized(gp, gt, theta)
        g = g_value(np.cos(theta), gp, gt)
        assert abs(b_res - FIELD_G1 / g) < 1e-7
        assert abs(s - gt**2 * (1 + gp**2 / g**2) / 8) < 1e-10
        assert abs(s / slope / (s_ref / slope_ref) - intensity(g, gp, gt)) < 1e-9

# --- orientation counts against the integrated density, both signs ---
for gp, gt in [(G_PAR, G_PERP), (2.6, 2.0), (2.0, 2.6)]:
    bp, bt = FIELD_G1 / gp, FIELD_G1 / gt
    edges = np.linspace(min(bp, bt), max(bp, bt), 41)
    exact = np.array([integrate_density(lambda b: 1.0, lo, hi, bp, bt)
                      for lo, hi in zip(edges[:-1], edges[1:])])
    assert abs(exact.sum() - 1) < 1e-7
    n = 5000
    u = (np.arange(n) + 0.5) / n
    vectors = np.array([gt * np.sqrt(1 - u**2), gp * u])
    counts = np.histogram(FIELD_G1 / np.linalg.norm(vectors, axis=0), edges)[0]
    assert np.max(abs(counts / n - exact)) < 1.01 / n

# --- the example ---
B_PAR, B_PERP = FIELD_G1 / G_PAR, FIELD_G1 / G_PERP
SPAN = B_PAR - B_PERP
CURV = B_PERP * abs(1 - G_PAR**2 / G_PERP**2) / 2
STRAIN = G_SPREAD * B_PERP / G_PERP
SIGMA = np.hypot(WIDTH_0, STRAIN)


def density(b):
    return B_PAR * B_PERP**2 / (b**2 * np.sqrt(
        abs(B_PERP**2 - b**2) * abs(B_PERP**2 - B_PAR**2)))


def midpoint(n):
    return (np.arange(n) + 0.5) / n, np.full(n, 1 / n)


def legendre(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (x + 1) / 2, w / 2


def spectrum(fields, rule, sigma):
    u, w = rule
    g = g_value(u)
    lines = gauss(np.atleast_1d(fields)[:, None] - FIELD_G1 / g, sigma)
    return lines @ (w * intensity(g))


def reference(fields, sigma):
    """Analytic density broadened by integration over field."""
    return np.array([integrate_density(
        lambda x: intensity(FIELD_G1 / x) * gauss(b - x, sigma),
        max(B_PERP, b - 9 * sigma), min(B_PAR, b + 9 * sigma),
        B_PAR, B_PERP) for b in fields])


print(f"frequency {FREQUENCY/1e9:.1f} GHz; g_par {G_PAR:.4f}, g_perp {G_PERP:.4f}")
print(f"B_perp {B_PERP:.3f} mT, B_par {B_PAR:.3f} mT, span {SPAN:.4f} mT")
print(f"edge curvature c {CURV:.4f} mT")
print(f"orientation-independent width {WIDTH_0:.3f} mT; g_perp spread {G_SPREAD:.4f}")
print(f"g_perp spread as field {STRAIN:.4f} mT; model sigma {SIGMA:.4f} mT")
print(f"c/sigma {CURV/SIGMA:.2f}")
print(f"density at B_par {density(B_PAR):.4f} per mT")
print(f"density at mid-span {density((B_PAR+B_PERP)/2):.4f} per mT")
print(f"intensity weight at parallel / perpendicular {intensity(G_PAR):.5f}")

# Unbroadened edge bin
bin_width = SPAN / 100
edge_exact = integrate_density(lambda b: 1.0, B_PERP, B_PERP + bin_width,
                               B_PAR, B_PERP)
assert abs(edge_exact / np.sqrt(bin_width / CURV) - 1) < 1e-3
print(f"edge bin {bin_width:.5f} mT: exact fraction {edge_exact:.6f}")
for n in (50, 500, 5000):
    b = FIELD_G1 / g_value(midpoint(n)[0])
    frac = np.mean(b < B_PERP + bin_width)
    assert abs(frac - edge_exact) <= 0.5 / n + 1e-8
    print(f"  N {n}: counted {frac:.6f}, rel. error {frac/edge_exact-1:+.2e}, "
          f"bound {0.5/n/edge_exact:.2e}")
b = FIELD_G1 / g_value(midpoint(200000)[0])
heights = [np.mean(b < B_PERP + d) / d for d in (SPAN / 1000, SPAN / 4000)]
assert abs(heights[1] / heights[0] - 2) < 0.01
print(f"edge-bin mean density, bin span/1000 and span/4000: "
      f"{heights[0]:.2f}, {heights[1]:.2f} per mT")


# --- universal broadened edge ---
def edge_profile(x):
    return float(mp.pcfd(-0.5, x) * mp.exp(-x * x / 4) / (2 * mp.sqrt(2)))


narrow = CURV / 1600
for x in (-3.0, -1.0, 0.0, 1.5):
    direct = spectrum(B_PERP - x * narrow, midpoint(400), narrow)[0]
    assert abs(direct * np.sqrt(CURV * narrow) / edge_profile(x) - 1) < 1e-3
best = minimize_scalar(lambda x: -edge_profile(x), bounds=(-3, 1),
                       method="bounded", options={"xatol": 1e-7})
top = minimize_scalar(lambda b: -spectrum(b, midpoint(400), SIGMA)[0],
                      bounds=(B_PERP - SIGMA, B_PERP + 3 * SIGMA),
                      method="bounded", options={"xatol": 1e-7})
peak, b_top = -top.fun, top.x
assert abs((b_top - B_PERP) / SIGMA + best.x) < 0.01
assert abs(peak * np.sqrt(CURV * SIGMA) / -best.fun - 1) < 0.01
print(f"universal edge maximum: {-best.x:.4f} sigma inside, F_max {-best.fun:.4f}")
print(f"example maximum at {b_top:.4f} mT, {b_top-B_PERP:.4f} mT inside edge")
print(f"example peak height {peak:.4f} per mT")
print(f"g read at maximum {FIELD_G1/b_top:.5f}, "
      f"error {FIELD_G1/b_top-G_PERP:+.5f}")

# --- convergence of the broadened example ---
offsets = np.linspace(-2, 2, 21)
near_edge = B_PERP + offsets * SIGMA
near_par = B_PAR + offsets * SIGMA
whole = np.linspace(B_PERP - 3 * SIGMA, B_PAR + 3 * SIGMA, 61)
refs = [reference(f, SIGMA) for f in (near_edge, near_par, whole)]
errors = {}
print("max error at sampled fields / peak: midpoint at edge, midpoint at B_par, Legendre overall")
for n in (4, 8, 16, 32, 64):
    errors[n] = [np.max(abs(spectrum(f, rule(n), SIGMA) - r)) / peak
                 for f, rule, r in zip((near_edge, near_par, whole),
                                       (midpoint, midpoint, legendre), refs)]
    print(f"  N {n}: " + ", ".join(f"{e:.1e}" for e in errors[n]))
assert errors[32][0] < 1e-6 and errors[32][2] < 1e-6
assert 3.8 < errors[32][1] / errors[64][1] < 4.2
b_test, n = B_PAR + SIGMA, 100
found = spectrum(b_test, midpoint(n), SIGMA)[0] - reference([b_test], SIGMA)[0]
slope_end = intensity(G_PAR) * gauss(SIGMA, SIGMA) / SIGMA / density(B_PAR)
predicted = -slope_end / (24 * n**2)
assert abs(found / predicted - 1) < 0.01
print(f"endpoint error at B_par+sigma, N {n}: found {found:.3e}, "
      f"predicted {predicted:.3e} per mT")


# --- points needed as the line narrows ---
def points_needed(centre, sigma, n_max, tol=1e-3):
    fields = centre + offsets * sigma
    ref = reference(fields, sigma)
    bad = [n for n in range(2, n_max) if np.max(abs(
        spectrum(fields, midpoint(n), sigma) - ref)) > tol * ref.max()]
    assert bad and bad[-1] < n_max - 2
    return bad[-1] + 1


inside = FIELD_G1 / g_value(np.sqrt(0.5))
ratios, need_edge, need_inside = (50, 200, 800), [], []
print("points for 1e-3 error at sampled fields: edge, interior (u^2 = 1/2), interior formula")
for ratio in ratios:
    s = CURV / ratio
    need_edge.append(points_needed(B_PERP, s, int(3 * np.sqrt(ratio)) + 10))
    need_inside.append(points_needed(inside, s, int(1.2 * ratio) + 10))
    rule_n = np.sqrt(np.log(2 / 1e-3) / 2) / (np.pi * density(inside) * s)
    print(f"  c/sigma {ratio}: {need_edge[-1]}, {need_inside[-1]}, {rule_n:.1f}")
assert abs(need_inside[-1] / rule_n - 1) < 0.02
powers = [np.log(v[-1] / v[0]) / np.log(ratios[-1] / ratios[0])
          for v in (need_edge, need_inside)]
assert abs(powers[0] - 0.5) < 0.07 and abs(powers[1] - 1) < 0.07
print(f"growth exponents in c/sigma: edge {powers[0]:.3f}, interior {powers[1]:.3f}")

# --- neglected effects at trial sizes; real ones can be much larger ---
grid = np.arange(B_PERP - 4 * SIGMA, B_PAR + 4 * SIGMA, 0.001)
u, w = midpoint(100)
g = g_value(u)
base = spectrum(grid, (u, w), SIGMA)


def report(name, changed):
    shift = grid[np.argmax(changed)] - grid[np.argmax(base)]
    diff = np.max(abs(changed - base)) / base.max()
    print(f"{name}: largest change {100*diff:.1f} % of peak, "
          f"maximum moves {shift:+.3f} mT")


local = np.hypot(WIDTH_0, G_SPREAD * G_PERP * (1 - u**2) / g * FIELD_G1 / g**2)
assert abs(np.hypot(WIDTH_0, STRAIN) - np.max(local)) < 1e-4
report("orientation-dependent width",
       gauss(grid[:, None] - FIELD_G1 / g, local) @ (w * intensity(g)))
TEXTURE, RHOMBIC = 0.2, 0.001
report(f"texture 1+{TEXTURE}*P2(u)",
       spectrum(grid, (u, w * (1 + TEXTURE * (3 * u**2 - 1) / 2)), SIGMA))
phi = (np.arange(24) + 0.5) * np.pi / 48
rhombic = np.zeros_like(grid)
for angle in phi:
    g_side2 = ((G_PERP + RHOMBIC / 2)**2 * np.cos(angle)**2
               + (G_PERP - RHOMBIC / 2)**2 * np.sin(angle)**2)
    g_rh = np.sqrt(G_PAR**2 * u**2 + g_side2 * (1 - u**2))
    rhombic += gauss(grid[:, None] - FIELD_G1 / g_rh, SIGMA) @ (
        w * intensity(g)) / len(phi)
report(f"rhombic g splitting {RHOMBIC}", rhombic)
AREAL = 1e12                                  # centres per cm^2
distance = 1 / np.sqrt(AREAL * 1e4)           # m
dipole = const.mu_0 / (4 * np.pi) * G_PERP * MU_B / 2 / distance**3 * 1e3
print(f"dipole field of one neighbour lying across the field direction in a square array (random placement typically gives more) at {AREAL:.0e} cm^-2, spacing {distance*1e9:.1f} nm: "
      f"{dipole:.5f} mT")
TEMPERATURE = 300.0
polar = np.tanh(const.h * FREQUENCY / (2 * const.k * TEMPERATURE))
print(f"spin polarization at {TEMPERATURE:.0f} K: {polar:.2e}")
SILICON_29 = 0.05
print(f"rough share of centres whose own atom is silicon-29: {100*SILICON_29:.0f} %")
print("all assertions hold")
```

Running it gives:

```
frequency 9.5 GHz; g_par 2.0015, g_perp 2.0085
B_perp 337.940 mT, B_par 339.122 mT, span 1.1819 mT
edge curvature c 1.1757 mT
orientation-independent width 0.080 mT; g_perp spread 0.0007
g_perp spread as field 0.1178 mT; model sigma 0.1424 mT
c/sigma 8.26
density at B_par 0.4208 per mT
density at mid-span 0.5975 per mT
intensity weight at parallel / perpendicular 1.00700
edge bin 0.01182 mT: exact fraction 0.100259
  N 50: counted 0.100000, rel. error -2.59e-03, bound 9.97e-02
  N 500: counted 0.100000, rel. error -2.59e-03, bound 9.97e-03
  N 5000: counted 0.100200, rel. error -5.93e-04, bound 9.97e-04
edge-bin mean density, bin span/1000 and span/4000: 26.83, 53.66 per mT
universal edge maximum: 0.7650 sigma inside, F_max 0.5106
example maximum at 338.0494 mT, 0.1089 mT inside edge
example peak height 1.2478 per mT
g read at maximum 2.00785, error -0.00065
max error at sampled fields / peak: midpoint at edge, midpoint at B_par, Legendre overall
  N 4: 2.7e-02, 1.8e-01, 2.2e-01
  N 8: 1.9e-05, 2.4e-02, 9.7e-03
  N 16: 3.9e-11, 4.0e-03, 1.0e-06
  N 32: 1.8e-11, 9.5e-04, 2.0e-13
  N 64: 5.4e-12, 2.3e-04, 2.3e-13
endpoint error at B_par+sigma, N 100: found -1.193e-04, predicted -1.190e-04 per mT
points for 1e-3 error at sampled fields: edge, interior (u^2 = 1/2), interior formula
  c/sigma 50: 16, 46, 44.1
  c/sigma 200: 31, 178, 176.4
  c/sigma 800: 61, 706, 705.7
growth exponents in c/sigma: edge 0.483, interior 0.985
orientation-dependent width: largest change 4.8 % of peak, maximum moves +0.007 mT
texture 1+0.2*P2(u): largest change 7.5 % of peak, maximum moves +0.006 mT
rhombic g splitting 0.001: largest change 4.8 % of peak, maximum moves +0.012 mT
dipole field of one neighbour lying across the field direction in a square array (random placement typically gives more) at 1e+12 cm^-2, spacing 10.0 nm: 0.00093 mT
spin polarization at 300 K: 7.60e-04
rough share of centres whose own atom is silicon-29: 5 %
all assertions hold
```
